# Order-α³ QED correction to the dissociation energy of molecular hydrogen, part 2

The hydrogen molecule is treated in the Born–Oppenheimer approximation, with point protons $A$ and $B$ a distance $R$ apart, two electrons in the singlet ground state, and no rotation. Gaussian units are used, with $a_0=\hbar^2/me^2$, $E_h=e^2/a_0$, $\alpha=e^2/\hbar c$, and $H=\sum_i p_i^2/2m+V$. For infinitely heavy nuclei, the QED correction of order $\alpha^3E_h$ is taken as given:

$$E^{(3)}=\alpha e^2\Big(\frac{\hbar}{mc}\Big)^2\Big\{\frac43\Big[\frac{19}{30}-2\ln\alpha-\ln k_0\Big]\rho+\Big[\frac{164}{15}+\frac{14}{3}\ln\alpha\Big]\delta_{12}-\frac{7}{6\pi}Q\Big\}.\tag{1}$$

The prefactor equals $\alpha^3E_ha_0^3$. Here $\rho=\langle\sum_{i,A}\delta(\mathbf r_{iA})\rangle$, $\delta_{12}=\langle\delta(\mathbf r_{12})\rangle$, $\ln k_0$ is the Bethe logarithm, and

$$Q=\lim_{a\to0}\Big\langle \frac{\theta(r_{12}-a)}{r_{12}^3}+4\pi\Big(\gamma+\ln\frac{a}{a_0}\Big)\delta(\mathbf r_{12})\Big\rangle ,$$

with $\gamma$ Euler's constant. We seek $\delta D=2E^{(3)}(\mathrm H)-E^{(3)}(\mathrm H_2)$, first for protons clamped at $1.4\,a_0$, then averaged over the zero-point vibration.

The numerical check ("the program") takes $E$ and the basis density $\rho_{\rm b}$ from full configuration interaction (CI) in a Gaussian basis. It takes $\delta_{12}$ and $Q$ from 100 explicitly correlated Gaussians (ECG) selected at $1.4\,a_0$, with centres scaled in proportion to $R$ elsewhere. The closing list tabulates these data at five distances, with $\rho_{\rm b}$ as `rho_raw`, $\delta_{12}$ as `d12` and $\delta D$ as `dD`. It also repeats earlier checks, in which $f$ is an oscillator strength, $\Delta$ an excitation energy, $s=\omega_0R/c$ for an oscillator of frequency $\omega_0$, NOs are natural orbitals and TRK is the Thomas–Reiche–Kuhn sum.

Near a proton the $1/r$ parts of the kinetic and potential terms must cancel. For a spherical average $\psi_0(1+\lambda r)$ this gives $\lambda=-1/a_0$, a cusp that Gaussians round off. The density is therefore corrected by

$$\rho(\mathrm H_2)=\frac{\rho_{\rm b}(\mathrm H_2)}{\pi a_0^3\rho_{\rm b}(\mathrm H)},\tag{4}$$

which gives $\rho=0.9192\ a_0^{-3}$ at $1.4\,a_0$. The corrected Bethe logarithm there is $\ln k_0(\mathrm H_2)=3.0236$, with $0.008$ as the scale of its uncertainty; the atomic value is $2.9841$. Also, $\alpha^3E_h=0.085287\ \mathrm{cm^{-1}}$, $19/30-2\ln\alpha=10.47382$ and $2E^{(3)}(\mathrm H)=0.54220\ \mathrm{cm^{-1}}$.

**Electron–electron contact density.** The ECG functions are $\exp[-a_1(\mathbf r_1-\mathbf s_1)^2-a_2(\mathbf r_2-\mathbf s_2)^2-br_{12}^2]$ with centres on the axis, symmetrized under exchange and inversion. At $1.4\,a_0$ their energy is $-1.17437\,E_h$ against $-1.17381\,E_h$ from CI, and $\langle1/r_{12}\rangle$ is $0.5873$ against $0.5878\ a_0^{-1}$. Both comparisons are tests, as is the Born–Oppenheimer virial relation $2\langle T\rangle+\langle V\rangle+R\,dE/dR=0$, which follows from stationarity of the energy under a common scaling of all lengths and is asserted to $0.005\,E_h$, with $\langle T\rangle$ and $\langle V\rangle$ from the ECG function and $dE/dR$ from the interpolated CI curve. The printed residual, $0.00002\,E_h$, is far below the $0.0006\,E_h$ by which the energies of the two methods differ, so its smallness is not a measure of their accuracy.

The relative motion of two electrons has the reduced mass $m/2$ and a repulsion, so the cancellation argument reads $-(\hbar^2/m)(2\lambda)+e^2=0$, giving $\lambda=+1/2a_0$. The exact function has a sharp minimum at $r_{12}=0$, and smooth functions that fill it in overestimate $\delta_{12}$. The Drachman identities avoid the singular point. For the real eigenfunction $\psi$, the Schrödinger equation gives $\psi\sum_j\nabla_j^2\psi=-(2m/\hbar^2)(E-V)\psi^2$. With $\tau=(\hbar^2/2m)\sum_j|\nabla_j\psi|^2$,

$$\sum_j\nabla_j^2\psi^2=2\psi\sum_j\nabla_j^2\psi+2\sum_j|\nabla_j\psi|^2=-\frac{4m}{\hbar^2}\big[(E-V)\psi^2-\tau\big].$$

Multiply by a function $f$ and move the Laplacians onto $f$ by two partial integrations. For $f=1/r_{12}$ both Laplacians act and give $-8\pi\delta(\mathbf r_{12})$, while for $f=1/r_{iA}$ one acts and gives $-4\pi\delta(\mathbf r_{iA})$:

$$4\pi\delta_{12}=\frac{2m}{\hbar^2}\int\frac{(E-V)\psi^2-\tau}{r_{12}},\qquad4\pi\rho=\frac{4m}{\hbar^2}\sum_{i,A}\int\frac{(E-V)\psi^2-\tau}{r_{iA}}.\tag{6}$$

The right sides sample $\psi$ over the whole molecule, so the small region of the missing cusp has little weight. Writing $1/r=(2/\sqrt\pi)\int_0^\infty e^{-t^2r^2}dt$ makes the integrand Gaussian for every $t$ and leaves one quadrature. At $1.4\,a_0$, $\delta_{12}$ is $0.01671$ from (6), $0.01755$ from the ECG function directly and $0.02102\ a_0^{-3}$ from CI. The program tests these two ratios only within wide bounds. For $\rho$, the direct ECG value is $0.8590$ and (6) gives $0.9160\ a_0^{-3}$, which lies $0.35\,\%$ below the value $0.9192$ from (4). This agreement of two independent routes is tested at the level of $1.5\,\%$.

**Araki–Sucher term.** Lengths are in $a_0$ in this paragraph. Let $h(r)$ be the spherical average of the distribution of $\mathbf r_{12}$, so $h(0)=\delta_{12}$. From $\int_0^\infty t^2e^{-t^2r^2}dt=\sqrt\pi/4r^3$, define the truncated function $f_\Lambda(r)=(4/\sqrt\pi)\int_0^\Lambda t^2e^{-t^2r^2}dt=g(\Lambda r)/r^3$, where $g(x)=(4/\sqrt\pi)\int_0^xu^2e^{-u^2}du$ rises from 0 to 1. For $1/\Lambda\ll a\ll1$, $f_\Lambda$ equals $1/r^3$ outside $a$, and inside $a$ one may put $h=h(0)$:

$$\langle f_\Lambda\rangle=\Big\langle\frac{\theta(r-a)}{r^3}\Big\rangle+4\pi h(0)\int_0^{\Lambda a}\frac{g(x)}{x}dx,\qquad\int_0^X\frac gx\,dx=\ln X-\int_0^\infty g'\ln x\,dx .$$

The last form is a partial integration with $g(X)=1$. Differentiating $\int_0^\infty u^\sigma e^{-u^2}du=\tfrac12\Gamma(\tfrac{\sigma+1}2)$ at $\sigma=2$ gives $\int g'\ln x\,dx=\Gamma'(\tfrac32)/\sqrt\pi=\tfrac12\Gamma'(\tfrac32)/\Gamma(\tfrac32)=1-\tfrac\gamma2-\ln2$, where $\Gamma(\tfrac32)=\sqrt\pi/2$ and the digamma value $2-\gamma-2\ln2$ are used. Inserting this in the definition of $Q$, the $\ln a$ cancels:

$$Q=\lim_{\Lambda\to\infty}\Big\{\langle f_\Lambda\rangle-4\pi h(0)\Big[\ln\Lambda-1+\ln2-\frac\gamma2\Big]\Big\}.$$

In a product of two ECG functions $\mathbf r_{12}$ is distributed as $(\beta/\pi)^{3/2}e^{-\beta|\mathbf r-\boldsymbol\mu|^2}$. Completing the square gives $\langle e^{-t^2r^2}\rangle=[\beta/(\beta+t^2)]^{3/2}\exp[-\beta\mu^2t^2/(\beta+t^2)]$. Put $y^2=t^2/(\beta+t^2)$ and $T=\beta\mu^2$. Then $t^2=\beta y^2/(1-y^2)$, $\beta/(\beta+t^2)=1-y^2$ and $dt=\sqrt\beta\,(1-y^2)^{-3/2}dy$, so $\langle f_\Lambda\rangle=(4/\sqrt\pi)\beta^{3/2}\int_0^Yy^2e^{-Ty^2}dy/(1-y^2)$ with $Y=\Lambda/\sqrt{\beta+\Lambda^2}$. Subtract and add $e^{-T}$ in the numerator. The added part is $e^{-T}(\operatorname{artanh}Y-Y)\to e^{-T}[\ln(2\Lambda/\sqrt\beta)-1]$. Also $4\pi h(0)=(4/\sqrt\pi)\beta^{3/2}e^{-T}$. The terms $\ln\Lambda$, $\ln2$ and $-1$ cancel, and

$$Q_{\beta\mu}=\frac4{\sqrt\pi}\beta^{3/2}\Big[\int_0^1\frac{y^2(e^{-Ty^2}-e^{-T})}{1-y^2}\,dy+\frac12e^{-T}(\gamma-\ln\beta)\Big].\tag{7}$$

For one shifted Gaussian, (7) and direct quadrature of the cutoff definition both give $0.8220949$, and the approach to $1/\mu^3$ at large $\mu$ is tested to $5\,\%$.

The tabulated $Q$ uses the ECG function without regularization. Its bias can be estimated, though the program does not test the estimate. If the smooth $h$ exceeds the true one by $\Delta h$ for $r<\ell$ only, the definition gives an error $4\pi\Delta h\,[\ln(\ell/a)+\gamma+\ln a]=4\pi\Delta h\,(\gamma+\ln\ell)$. Here $\Delta h=0.01755-0.01671=0.00084$. The cusp $h=h(0)(1+r)$ implies $\ell\approx\Delta h/h(0)\approx0.05$, so $\gamma+\ln\ell\approx-2.4$ and the tabulated $Q$ is too low by about $0.03\ a_0^{-3}$. This estimate fixes the sign, and the size only to within a factor of about two.

### (e) Clamped protons

The interpolated minimum of $E(R)$ lies at $R_e=1.4007\,a_0$, so $1.4\,a_0$ is the equilibrium distance to the accuracy needed. With $164/15+\tfrac{14}3\ln\alpha=-12.02780$ and $7/6\pi=0.37136$, the three terms of (1) are

$$0.085287\times\tfrac43(10.47382-3.0236)\times0.9192=0.7788\ \mathrm{cm^{-1}},$$
$$0.085287\times(-12.02780)\times0.01671=-0.0171\ \mathrm{cm^{-1}},$$
$$-0.085287\times0.37136\times0.3811=-0.0121\ \mathrm{cm^{-1}}.$$

Their sum is $E^{(3)}(\mathrm H_2)=0.7496\ \mathrm{cm^{-1}}$, and

$$\delta D(1.4\,a_0)=0.5422-0.7496=-0.2074\ \mathrm{cm^{-1}},$$

which is about $-6.2$ GHz. The sign follows from the densities. The bracket multiplying $\rho$ is positive, so the radiative shift raises a level in proportion to the electron density at the nuclei, and that density is $0.9192\ a_0^{-3}$ in the molecule against $2/\pi=0.6366\ a_0^{-3}$ in two atoms. The molecule is raised more, and the bond is weakened. The electron–nucleus part alone gives $0.5422-0.7788=-0.2366\ \mathrm{cm^{-1}}$, and the two electron–electron terms return $0.0292\ \mathrm{cm^{-1}}$.

The uncertainty has three known sources. The two routes to $\rho$ differ by $0.35\,\%$, which is $0.003\ \mathrm{cm^{-1}}$ on the term $0.7788$. The sensitivity to the Bethe logarithm is $\partial\,\delta D/\partial\ln k_0=+\tfrac43\alpha^3E_ha_0^3\rho=0.1045\ \mathrm{cm^{-1}}$, so a change of $0.008$ is worth $0.001\ \mathrm{cm^{-1}}$, and even the atomic value of $\ln k_0$ only moves the result to $-0.2115\ \mathrm{cm^{-1}}$. The estimated bias of $Q$ is worth $0.085287\times0.37136\times0.03\approx0.001\ \mathrm{cm^{-1}}$, in the direction of a less negative $\delta D$. The clamped value is $-0.207\ \mathrm{cm^{-1}}$ (about $-6.2$ GHz), uncertain by roughly $0.003\ \mathrm{cm^{-1}}$ relative to the exact evaluation of (1).

### (f) Zero-point average

The dissociation energy refers to the vibrational ground state, so at first order the function $q(R)=\delta D(R)$ is averaged over the nuclear wave function $\chi_0(R)$. The program computes the Bethe logarithm at one distance only, and it is held at $3.0236$. With this choice the five distances give $q=-0.5035$, $-0.3278$, $-0.2074$, $-0.0898$, $-0.0021\ \mathrm{cm^{-1}}$. The outer entries serve the interpolation and are less reliable as clamped values, both for this reason and because the ECG set was selected at $1.4\,a_0$. Full CI in a slightly smaller basis puts $\ln k_0$ about $0.013$ higher at $1.2\,a_0$ and $0.010$ lower at $1.7\,a_0$ than at $1.4\,a_0$, which would shift $q$ there by $+0.0016$ and $-0.0009\ \mathrm{cm^{-1}}$. $E$, $\rho$ and $q$ are interpolated by quartic polynomials in $1-1.4a_0/R$, a variable in which the proton repulsion $e^2/R$ is linear.

Put $x=R-R_e$, let primes denote derivatives at $R_e$, and let $U(R)=E(R)$, written $V$ in the program. Through second order in $x$,

$$\langle q\rangle\approx q(R_e)+q'\langle x\rangle+\tfrac12q''\langle x^2\rangle .$$

The reduced mass is $M_r=m_p/2=918.076\,m$. In the harmonic ground state $\omega=\sqrt{U''/M_r}$ and $\langle x^2\rangle=\hbar/2M_r\omega$. In any stationary state the mean force vanishes, because $\langle[H_{\rm nuc},p_R]\rangle=i\hbar\langle dU/dR\rangle=0$. Expanding, $U''\langle x\rangle+\tfrac12U'''\langle x^2\rangle\approx0$, so $\langle x\rangle=-U'''\langle x^2\rangle/2U''$. This is of the same order in $\hbar$ as $\langle x^2\rangle$, so both terms must be kept. With $U''=0.3710\,E_h/a_0^2$ and $U'''=-1.299\,E_h/a_0^3$,

$$\hbar\omega=E_h\sqrt{0.3710/918.076}=0.02010\,E_h=4412\ \mathrm{cm^{-1}},$$
$$\langle x^2\rangle=\frac{a_0^2}{2\times918.076\times0.02010}=0.0271\,a_0^2,\qquad\langle x\rangle=\frac{1.299\times0.02709}{2\times0.3710}\,a_0=0.0474\,a_0 .$$

The interpolant has $q(R_e)=-0.2070\ \mathrm{cm^{-1}}$, $q'=0.5012\ \mathrm{cm^{-1}}/a_0$ and $q''=-0.8754\ \mathrm{cm^{-1}}/a_0^2$. Hence

$$\langle q\rangle\approx-0.2070+0.5012\times0.0474-\tfrac12\times0.8754\times0.02709=-0.2070+0.0238-0.0119=-0.1951\ \mathrm{cm^{-1}} .$$

The anharmonic lengthening of the bond raises $q$ by $0.0238\ \mathrm{cm^{-1}}$, and the curvature of $q$ takes back half of it. The derivatives of a five-point interpolant are not fixed to all digits shown. A denser set of distances moves $R_e$ by about $0.0005\,a_0$, $U''$ by $0.0007\,E_h/a_0^2$, $U'''$ by $0.03\,E_h/a_0^3$, $\hbar\omega$ by $4\ \mathrm{cm^{-1}}$ and the zero-point energy by $1\ \mathrm{cm^{-1}}$, while the grid averages of $R$ and $\rho$ below stay unchanged. Solving the radial equation on a grid (discrete variable representation) avoids the expansion. It gives a zero-point energy of $2182\ \mathrm{cm^{-1}}$, $\langle R\rangle=1.4486\,a_0$ against $1.4007+0.0474=1.4481\,a_0$, and

$$\langle\delta D\rangle=-0.1954\ \mathrm{cm^{-1}},$$

which is about $-5.9$ GHz. The program tests the agreement of the two averages and of the two mean distances. It also tests that the averaged contact density, $0.9040\ a_0^{-3}$, is below the clamped $0.9192\ a_0^{-3}$. The drop of $0.0152\ a_0^{-3}$, multiplied by $0.7788/0.9192=0.8473\ \mathrm{cm^{-1}}a_0^3$, raises $\delta D$ by $0.0129\ \mathrm{cm^{-1}}$. The total rise is $0.2074-0.1954=0.0120\ \mathrm{cm^{-1}}$, so the averaging of the two electron–electron terms accounts for the remaining $-0.0009\ \mathrm{cm^{-1}}$.

Holding $\ln k_0$ fixed causes an error of about $0.1045\ \mathrm{cm^{-1}}$ times the change of $\ln k_0$ under averaging, and a change of $0.01$ would be needed to reach $0.001\ \mathrm{cm^{-1}}$. The whole difference between molecule and atom is $0.04$, while the mean distance moves by only $0.05\,a_0$, so a smaller change is expected. A parabola through the shifts of $\ln k_0$ at $1.2$ and $1.7\,a_0$ quoted above gives a change of about $-0.0007$ under averaging, worth less than $0.0001\ \mathrm{cm^{-1}}$.

The averaged contribution is $-0.195\ \mathrm{cm^{-1}}$ (about $-5.9$ GHz), with the same uncertainty of roughly $0.003\ \mathrm{cm^{-1}}$. A figure of $-0.19$ to $-0.20\ \mathrm{cm^{-1}}$ therefore belongs to the vibrational ground state, whereas the data at equilibrium alone give $-0.21\ \mathrm{cm^{-1}}$. The clamped value is $6\,\%$ larger in magnitude than the averaged one, a difference about four times the uncertainty and, since errors in $\rho$, $\ln k_0$ and $Q$ near $1.4\,a_0$ shift both values together, better determined than either. It is adequate for the sign and for the value rounded to one digit, $-0.2\ \mathrm{cm^{-1}}$, but not for the second digit. Equation (1) is only the $\alpha^3E_h$ term for fixed point nuclei. A comparison with a measured dissociation energy also requires the Born–Oppenheimer value with its adiabatic and nonadiabatic corrections, the relativistic correction of order $\alpha^2E_h$, recoil terms, the finite size of the proton and the terms of order $\alpha^4E_h$ and higher. For excited vibrational levels $\langle x\rangle$ and $\langle x^2\rangle$ grow, so the second-order expansion and the fixed Bethe logarithm would have to be tested again.

## Numbers as computed

```
1/alpha = 137.035999; ln alpha = -4.92024; hartree = 219474.63 cm^-1
alpha^3 E_h = 0.085287 cm^-1; reduced mass = 918.076 m
19/30-2ln(a) = 10.47382; 164/15+14/3 ln(a) = -12.02780; 7/(6pi) = 0.37136
Uehling integral = -0.266667; Casimir-Polder integral (s=0.001) = 1.1643
H sums: f = 1.0000000; f*Delta^2 = 1.3333333 E_h^2
lnk0(H): exact sum 2.984129; large basis 2.9828; working basis 2.9740
pi*rho(H), working basis = 0.98745 a0^-3
H2+ rho working/large: raw 0.98761; cusp-scaled 0.99995
H2+ lnk0 - lnk0(H): working 0.0430; large 0.0435
H2 basis lnk0: 5 NOs 3.0218; 12 NOs 3.0135; corrected 3.0236
H2 sum-rule ratio = 0.9977; TRK sum = 1.978
Gaussian Q test: definition 0.8220949; formula 0.8220949 a0^-3
E(1.4): CI -1.17381; ECG -1.17437 E_h; virial residual 0.00002 E_h
<1/r12>(1.4): CI 0.5878; ECG 0.5873 a0^-1
rho(1.4): ECG raw 0.8590; ECG Drachman 0.9160; CI scaled 0.9192 a0^-3
d12(1.4): ECG raw 0.01755; ECG Drachman 0.01671; CI raw 0.02102 a0^-3
R/a0  E/E_h  rho_raw rho d12 Q (a0^-3)  dD/cm^-1
1.0 -1.12383 1.2717 1.2878 0.02828 0.5158 -0.5035
1.2 -1.16425 1.0563 1.0697 0.02160 0.4441 -0.3278
1.4 -1.17381 0.9077 0.9192 0.01671 0.3811 -0.2074
1.7 -1.16180 0.7617 0.7713 0.01159 0.3022 -0.0898
2.1 -1.12849 0.6513 0.6595 0.00726 0.2211 -0.0021
E3(H) = 0.27110 cm^-1 = 8127 MHz; 2E3(H) = 0.54220 cm^-1
H2 at 1.4: rho term 0.7788; d12 term -0.0171; Q term -0.0121 cm^-1
E3(H2, 1.4) = 0.7496 cm^-1; one-electron part of dD = -0.2366 cm^-1
d(dD)/d(lnk0) = 0.1045 cm^-1
dD(1.4) with atomic lnk0 = -0.2115 cm^-1
Re = 1.4007 a0; V'' = 0.3710 E_h/a0^2; V''' = -1.299 E_h/a0^3
hbar*omega = 4412 cm^-1; zero-point energy = 2182 cm^-1
<x> = 0.0474 a0; <x^2> = 0.02709 a0^2; DVR <R> = 1.4486 a0; <rho> = 0.9040 a0^-3
dD(Re) = -0.2070 cm^-1; dD' = 0.5012 cm^-1/a0; dD'' = -0.8754 cm^-1/a0^2
perturbative average dD = -0.1951 cm^-1
clamped dD(1.4) = -0.2074 cm^-1 = -6217 MHz
zero-point averaged dD = -0.1954 cm^-1 = -5858 MHz
```
